# Poole–Frenkel and Schottky Barrier Lowering: The Factor of Two: a numerical check

```python
# Result under test: a trap charged when empty has field-induced barrier
# lowering beta_PF*sqrt(F), with beta_PF = 2*beta_S, where beta_S is the
# Schottky image-barrier coefficient for the same permittivity and field.
# A = e^2/(4 pi eps) in eV nm; force = e*F in eV/nm; energies in eV;
# lengths in nm; kT = thermal energy; hb2m = hbar^2/m in eV nm^2.
# The electric force on the electron points along +z.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.ndimage import label
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

# Rough typical HfO2 values and chosen operating conditions
eps_fast, eps_static = 4.0, 20.0
trap_depth = 1.2
mass_ratio = 0.20
trap_density_cm3 = 1.0e18
phonon_energy = 0.050
breakdown_MVcm = 4.0
field_MVcm = 0.5
temperature = 350.0
thickness = 20.0

force = 0.1 * field_MVcm
kT = const.k * temperature / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
A = coulomb / eps_fast
hb2m = const.hbar**2 / (mass_ratio * const.m_e * const.e) * 1e18

# Derived formulas
r_pf = np.sqrt(A / force)
x_s = r_pf / 2
lower_pf = 2 * np.sqrt(A * force)
lower_s = np.sqrt(A * force)
e_SI, eps_SI = const.e, const.epsilon_0 * eps_fast
beta_pf = np.sqrt(e_SI**3 / (np.pi * eps_SI)) / e_SI * 1e4
beta_s = np.sqrt(e_SI**3 / (4 * np.pi * eps_SI)) / e_SI * 1e4


def numeric_top(potential, low, high):
    """Position and height of a single maximum, searched in log distance."""
    found = minimize_scalar(lambda y: -potential(np.exp(y)),
                            bounds=(np.log(low), np.log(high)),
                            method="bounded", options={"xatol": 1e-10})
    return np.exp(found.x), -found.fun


def trap_potential(r, pull=force):
    return -A / r - pull * r


r_num, top_num = numeric_top(trap_potential, 0.05, 100)
assert abs(r_num / r_pf - 1) < 1e-5
assert abs(-top_num / lower_pf - 1) < 1e-9
assert abs(beta_pf * np.sqrt(field_MVcm) / -top_num - 1) < 1e-8

# Lowest connected escape energy in the full axisymmetric potential
step = 0.05
rho = np.arange(0, 121) * step
z = np.arange(-120, 181) * step
R, Z = np.meshgrid(rho, z, indexing="ij")
landscape = -A / np.maximum(np.hypot(R, Z), step / 2) - force * Z
low, high = -0.45, 0.0
for _ in range(24):
    middle = (low + high) / 2
    regions, _count = label(landscape <= middle)
    if regions[0, 120] == regions[0, -1] and regions[0, 120] > 0:
        high = middle
    else:
        low = middle
escape_energy = high
# Tolerance covers the finite grid spacing at the saddle
assert abs(escape_energy + lower_pf) < 1e-4


def axial_curvature(pull):
    r, _ = numeric_top(lambda q: trap_potential(q, pull), 0.05, 1000)
    h = 1e-3 * r
    return (trap_potential(r + h, pull) + trap_potential(r - h, pull)
            - 2 * trap_potential(r, pull)) / h**2


h = 1e-3 * r_num
transverse_curvature = 2 * (-A / np.hypot(r_num, h) + A / r_num) / h**2
assert abs(axial_curvature(force) / (-2 * A / r_pf**3) - 1) < 1e-4
assert abs(transverse_curvature / (A / r_pf**3) - 1) < 1e-4

# Metal surface charge: it must cancel the electron's potential in the metal
for depth in (0.2, 1.0, 3.0):
    x = 1.3
    induced = quad(lambda q: -x * q / (q*q + x*x)**1.5
                   / np.hypot(q, depth), 0, np.inf)[0]
    assert abs(induced + 1 / (x + depth)) < 1e-7
# Attraction of that charge, in units of A/x^2
attraction = quad(lambda t: t / (1 + t*t)**3, 0, np.inf)[0]


def contact_potential(x):
    work = quad(lambda q: attraction * A / q**2, x, np.inf)[0]
    return -work - force * x


x_num, contact_top = numeric_top(contact_potential, 0.1, 20)
assert abs(x_num / x_s - 1) < 1e-4
assert abs(-contact_top / lower_s - 1) < 1e-7
assert abs(beta_s * np.sqrt(field_MVcm) / -contact_top - 1) < 1e-7
numeric_ratio = top_num / contact_top
assert abs(numeric_ratio - 2) < 1e-6

# A well without a Coulomb tail, as for a trap neutral when empty.
# Classical illustration of barrier shape only: with the electron mass used
# here, a well this shallow and narrow has no quantum bound state.
well_radius = 0.3


def short_lowering(pull):
    return -numeric_top(lambda r: -trap_depth * np.exp(-(r/well_radius)**2)
                        - pull * r, 0.2, 3)[1]


short_shift = short_lowering(force)
short_power = np.log(short_lowering(2 * force) / short_shift) / np.log(2)
assert short_shift < 0.2 * lower_pf and short_power > 0.8

# Steady carrier density from emission, capture and charge neutrality.
# This describes bulk material with a field-independent emission prefactor; in
# a film this thin, most emitted electrons would leave before recapture. The
# uncompensated slope needs acceptors far scarcer than the free carriers.
Nc = 2 * (kT / (2 * np.pi * hb2m))**1.5 * 1e21


def log_density(root_field, acceptors):
    shift = -numeric_top(lambda r: trap_potential(r, 0.1*root_field**2),
                         0.05, 100)[1]
    log_K = np.log(Nc / 2) - (trap_depth - shift) / kT

    def balance(y):
        n = np.exp(y)
        return (log_K + np.log(trap_density_cm3 - acceptors - n)
                - y - np.log(n + acceptors))
    upper = np.log((trap_density_cm3 - acceptors) * (1 - 1e-9))
    return brentq(balance, -60, upper, xtol=1e-12)


root_field, dr = np.sqrt(field_MVcm), 1e-3
acceptor_density = 0.1 * trap_density_cm3
slopes = [(log_density(root_field + dr, Na)
           - log_density(root_field - dr, Na)) / (2 * dr)
          for Na in (0.0, acceptor_density)]
schottky_slope = beta_s / kT
assert abs(slopes[0] / schottky_slope - 1) < 1e-3
assert abs(slopes[1] / (2 * schottky_slope) - 1) < 1e-3

# Crude directional average: assumes radial escape and an unchanged backward
# hemisphere. Classical trajectories starting near the charge have a lowered
# threshold backward too, and give about twice this average.
alpha = lower_pf / kT
nodes, weights = np.polynomial.legendre.leggauss(48)
average = 0.5
for node, weight in zip(nodes, weights):
    s = (node + 1) / 2
    shift = -numeric_top(lambda r: trap_potential(r, force * s*s),
                         0.01, 1e5)[1]
    average += weight / 2 * s * np.exp(shift / kT)
average_formula = 0.5 + (1 + (alpha - 1) * np.exp(alpha)) / alpha**2
assert abs(average / average_formula - 1) < 1e-6
axial_factor = np.exp(alpha)

# One-dimensional semiclassical estimate of thermally assisted transmission
# relative to classical escape. It assumes a continuum of states below the top
# and omits transverse zero-point motion, which can offset much of the gain.
barrier_quantum = np.sqrt(hb2m * 2 * A / r_pf**3)
top = -lower_pf


def action(energy, inertia):
    bind = -energy
    half = np.sqrt(max(bind**2 - 4 * A * force, 0)) / (2 * force)
    center = bind / (2 * force)

    def integrand(t):
        r = center + half * np.sin(t)
        excess = max(bind - A / r - force * r, 0)
        return np.sqrt(2 * excess / inertia) * half * np.cos(t)
    return quad(integrand, -np.pi / 2, np.pi / 2, epsabs=1e-8)[0]


def tunnel_factor(inertia):
    quantum = np.sqrt(inertia * 2 * A / r_pf**3)

    def below(E):
        return expit(-2 * action(E, inertia)) * np.exp((top - E) / kT) / kT

    def above(E):
        return expit(2*np.pi*(E-top)/quantum) * np.exp((top-E)/kT) / kT
    total = 0.0
    edges = (-trap_depth, top - 0.1, top - 0.01, top)
    for a, b in zip(edges[:-1], edges[1:]):
        total += quad(below, a, b, epsabs=1e-7, epsrel=1e-6)[0]
    for a, b in ((top, top + 0.02), (top + 0.02, top + 1.0)):
        total += quad(above, a, b, epsabs=1e-9)[0]
    return total


small = 0.001
assert abs(action(top - small, hb2m)
           / (np.pi * small / barrier_quantum) - 1) < 0.01
heavy_inertia = hb2m / 100
u = np.sqrt(heavy_inertia * 2 * A / r_pf**3) / (2 * kT)
assert abs(tunnel_factor(heavy_inertia) / (u / np.sin(u)) - 1) < 2e-3
tunnelling = tunnel_factor(hb2m)
cross_field = ((2*np.pi*kT)**(4/3) * A**(1/3) / (2*hb2m)**(2/3)) * 10
cross_numeric = brentq(lambda F: np.sqrt(-hb2m * axial_curvature(F / 10))
                       - 2 * np.pi * kT, 0.05, 10)
assert abs(cross_numeric / cross_field - 1) < 1e-4

# Other omitted effects for this example.
# The neighbour shift uses the fast permittivity, so it is an upper estimate at
# this spacing. The lattice has relaxed around a neighbour that is already
# charged; the static value gives about 0.0026 eV and a rate factor of 1.09.
lower_static = 2 * np.sqrt(coulomb / eps_static * force)
spacing = (trap_density_cm3 * 1e-21)**(-1 / 3)
_, neighbor_top = numeric_top(lambda r: trap_potential(r)
                             - A/(spacing-r) + A/spacing, 0.1, spacing-0.1)
neighbor_shift = -neighbor_top - lower_pf
wall = thickness / 2
image_shift = -A/(4*wall) - A/(4*(wall-r_pf)) + A/(2*wall-r_pf)
thermal_speed = np.sqrt(const.k * temperature / (mass_ratio * const.m_e))
transit_fs = r_pf * 1e-9 / thermal_speed * 1e15
phonon_fs = const.h / (phonon_energy * const.e) * 1e15
surface_charge = const.epsilon_0 * eps_static * field_MVcm * 1e8 * 100
space_field = (const.e * trap_density_cm3 * 1e6 * thickness * 1e-9
               / (const.epsilon_0 * eps_static) / 1e8)
decay_length = np.sqrt(hb2m / (2 * trap_depth))
stark_scale = (force * decay_length)**2 / trap_depth
zero_barrier_field = trap_depth**2 / (4 * A) * 10
separate_field = 4 * A / spacing**2 * 10
assert abs(numeric_top(lambda r: trap_potential(r, zero_barrier_field/10),
                       0.01, 100)[1] + trap_depth) < 1e-8


def show(name, value, unit="", digits=4):
    print(f"{name}: {value:.{digits}g} {unit}".rstrip())


show("Fast relative permittivity", eps_fast)
show("Static relative permittivity", eps_static)
show("Trap depth", trap_depth, "eV")
show("Electron mass / free mass", mass_ratio)
show("Trap density", trap_density_cm3, "cm^-3")
show("Phonon energy", phonon_energy, "eV")
show("Rough breakdown field", breakdown_MVcm, "MV/cm")
show("Applied field", field_MVcm, "MV/cm")
show("Temperature", temperature, "K")
show("Film thickness", thickness, "nm")
show("Film voltage", force * thickness, "V")
show("Surface charge", surface_charge, "uC/cm2")
show("Thermal energy kT", kT, "eV")
show("Coulomb strength A", A, "eV nm")
show("PF coefficient", beta_pf, "eV/(MV/cm)^0.5")
show("Schottky coefficient", beta_s, "eV/(MV/cm)^0.5")
show("PF saddle distance", r_pf, "nm")
show("Schottky top distance", x_s, "nm")
show("PF lowering", lower_pf, "eV")
show("Schottky lowering", lower_s, "eV")
show("Lowering ratio from numerical tops", numeric_ratio, digits=7)
show("Flood-fill escape energy", escape_energy, "eV")
show("Remaining trap barrier", trap_depth - lower_pf, "eV")
show("Axial emission factor", axial_factor)
show("Direction-averaged emission factor", average)
show("Average / axial emission", average / axial_factor)
show("Short-range well radius", well_radius, "nm")
show("Short-range well lowering", short_shift, "eV")
show("Short-range local field exponent", short_power)
show("Acceptor density, compensated case", acceptor_density, "cm^-3")
show("Schottky log slope", schottky_slope, "(MV/cm)^-0.5")
show("Uncompensated PF log slope", slopes[0], "(MV/cm)^-0.5")
show("Compensated PF log slope", slopes[1], "(MV/cm)^-0.5")
show("PF lowering with static permittivity", lower_static, "eV")
show("Fast / static emission factor", np.exp((lower_pf-lower_static)/kT))
show("Thermal transit time over r_PF", transit_fs, "fs", 3)
show("Phonon period", phonon_fs, "fs", 3)
show("Inverted-barrier quantum", barrier_quantum, "eV")
show("Tunnelling-corrected / classical rate", tunnelling, digits=3)
show("Field where hbar omega = 2 pi kT", cross_field, "MV/cm", 3)
show("Trap spacing if evenly placed", spacing, "nm")
show("Charged-neighbour lowering, fast permittivity", neighbor_shift, "eV", 3)
show("Neighbour emission factor, fast permittivity", np.exp(neighbor_shift/kT), digits=3)
show("Trap-to-electrode distance", wall, "nm")
show("Electrode shift of saddle energy", image_shift, "eV", 2)
show("Field change if all traps empty", space_field, "MV/cm", 3)
show("Trap decay length", decay_length, "nm", 3)
show("Stark-shift scale", stark_scale, "eV", 2)
show("Minimum field for separate saddles", separate_field, "MV/cm", 3)
show("Field where PF lowering = trap depth", zero_barrier_field, "MV/cm")
show("Applied / breakdown field", field_MVcm / breakdown_MVcm)
print("no test failed")
```

It prints:

```
Fast relative permittivity: 4
Static relative permittivity: 20
Trap depth: 1.2 eV
Electron mass / free mass: 0.2
Trap density: 1e+18 cm^-3
Phonon energy: 0.05 eV
Rough breakdown field: 4 MV/cm
Applied field: 0.5 MV/cm
Temperature: 350 K
Film thickness: 20 nm
Film voltage: 1 V
Surface charge: 0.8854 uC/cm2
Thermal energy kT: 0.03016 eV
Coulomb strength A: 0.36 eV nm
PF coefficient: 0.3795 eV/(MV/cm)^0.5
Schottky coefficient: 0.1897 eV/(MV/cm)^0.5
PF saddle distance: 2.683 nm
Schottky top distance: 1.342 nm
PF lowering: 0.2683 eV
Schottky lowering: 0.1342 eV
Lowering ratio from numerical tops: 2
Flood-fill escape energy: -0.2683 eV
Remaining trap barrier: 0.9317 eV
Axial emission factor: 7306
Direction-averaged emission factor: 729.5
Average / axial emission: 0.09984
Short-range well radius: 0.3 nm
Short-range well lowering: 0.03972 eV
Short-range local field exponent: 0.9178
Acceptor density, compensated case: 1e+17 cm^-3
Schottky log slope: 6.291 (MV/cm)^-0.5
Uncompensated PF log slope: 6.291 (MV/cm)^-0.5
Compensated PF log slope: 12.58 (MV/cm)^-0.5
PF lowering with static permittivity: 0.12 eV
Fast / static emission factor: 136.7
Thermal transit time over r_PF: 16.5 fs
Phonon period: 82.7 fs
Inverted-barrier quantum: 0.1192 eV
Tunnelling-corrected / classical rate: 1.94
Field where hbar omega = 2 pi kT: 0.928 MV/cm
Trap spacing if evenly placed: 10 nm
Charged-neighbour lowering, fast permittivity: 0.0127 eV
Neighbour emission factor, fast permittivity: 1.52
Trap-to-electrode distance: 10 nm
Electrode shift of saddle energy: -0.00051 eV
Field change if all traps empty: 0.181 MV/cm
Trap decay length: 0.398 nm
Stark-shift scale: 0.00033 eV
Minimum field for separate saddles: 0.144 MV/cm
Field where PF lowering = trap depth: 10 MV/cm
Applied / breakdown field: 0.125
no test failed
```
